Two hole bands also carry circulating heat: a multiband check for Bi2Te3 at 450 K

When several bands conduct in parallel, the electronic thermal conductivity κₑ is larger than the sum of the band values if their Seebeck coefficients differ. The condition is a difference in Seebeck coefficient, whatever the signs of the charges. The example below has two valence bands and one conduction band, and it shows what is lost when the hole–hole pair is left out.

CONVENTIONS AND PREMISES

All flows run along one principal axis of the crystal, with position r and temperature gradient G = dT/dr. There is no magnetic field, and the response is linear. The elementary charge e is positive. The driving field is F = (1/e) dμ̃/dr, where μ̃ is the electrochemical potential of the electrons, shared by all bands. Heat is counted relative to μ̃. The Seebeck coefficient is S = F/G at zero electric current, which makes it positive for the hole bands and negative for the electron band of this model.

Each band i has conductivity σᵢ, Seebeck coefficient Sᵢ and thermal conductivity κᵢ, the last defined at zero current in that band. The electric current density jᵢ and heat current density qᵢ are

(1) jᵢ = σᵢ (F − Sᵢ G)
(2) qᵢ = T Sᵢ jᵢ − κᵢ G

The factor T Sᵢ in (2) is the Peltier coefficient, by the Kelvin relation.

THE MODEL

The band gap is 0.17 eV (compiled value, Park 2016, temperature not stated), and the model uses it at 450 K. The other parameters are assumed:

- The lower valence band edge lies 80 meV below the upper one.
- The chemical potential μ lies 20 meV above the upper valence band edge, inside the gap.
- The conductivity prefactors are σ₁₀ = 1000 S/cm for the upper valence band, σ₂₀ = 2000 S/cm for the lower valence band and σₙ₀ = 1000 S/cm for the conduction band.

Let x be the carrier energy measured from its band edge into the band, in units of kT. Let ηᵢ be μ measured from the same edge in the same direction and unit. All three ηᵢ are negative here. The Boltzmann equation is solved in the relaxation-time approximation, and the conductivity per unit energy is assumed to grow in proportion to x. The weight of energy x is then

(3) wᵢ(x) = x exp(ηᵢ − x) / [1 + exp(ηᵢ − x)]²

With ⟨…⟩ᵢ the average over wᵢ from x = 0 to ∞,

(4) σᵢ = σᵢ₀ ∫ wᵢ dx = σᵢ₀ ln(1 + exp ηᵢ)
(5) Sᵢ = ±(k/e) ⟨x − ηᵢ⟩ᵢ, plus for holes, minus for electrons
(6) κᵢ = (k/e)² T σᵢ (⟨x²⟩ᵢ − ⟨x⟩ᵢ²)

The model gives:

Upper valence band: σ₁ = 468 S/cm, S₁ = 0.238 mV/K, κ₁ = 0.331 W/(m K)
Lower valence band: σ₂ = 146 S/cm, S₂ = 0.398 mV/K, κ₂ = 0.0986 W/(m K)
Conduction band: σₙ = 20.7 S/cm, Sₙ = −0.507 mV/K, κₙ = 0.0139 W/(m K)

WRONG ATTEMPT (line W3 is false, and so is the result W4)

W1. Add the currents (1) and set the total to zero. With σ = σ₁ + σ₂ + σₙ, this gives F = S G and S = (σ₁S₁ + σ₂S₂ + σₙSₙ)/σ.

W2. For one hole band p and one electron band n, the heat flow at zero total current contains the extra conductivity T σₙσₚ(Sₚ − Sₙ)²/(σₙ + σₚ). Electrons and holes move together towards the cold end, and their electric currents cancel.

W3. Two hole bands carry charge of the same sign. Their currents therefore cannot cancel, and the pair of valence bands adds no extra term.

W4. Only the two electron–hole pairs remain:

κₑ = κ₁ + κ₂ + κₙ + T [σ₁σₙ(S₁ − Sₙ)² + σ₂σₙ(S₂ − Sₙ)²]/σ

This evaluates to 0.999 W/(m K), which is the wrong answer.

THE SYMPTOM

Apply the rule of W3 to the upper valence band alone, after cutting it into slices of energy. Relaxation-time transport permits this, because the carriers at each energy contribute separately to the currents. Each slice is then a parallel channel that obeys (1) and (2), with averages (5) and (6) taken over that slice.

Let each slice have width h = 0.1 in x. Every slice contains holes, and every slice has a positive Seebeck coefficient, because x − η₁ is positive throughout the band. According to W3 no pair of slices adds anything, so the band should conduct just the sum of the slice values κₛ.

Within a slice, x differs from its mean by less than h, so its mean square deviation is less than h². By (6), the sum of all κₛ is then less than

(k/e)² T σ₁ h² = 0.00156 W/(m K)

The uncut band has κ₁ = 0.331 W/(m K), more than a hundred times this bound. The holes and the gradient are the same in both counts. A rule whose answer depends on where imaginary cuts are drawn cannot be right.

THE FAULTY LINE

The fault is in W3. Equal charges do give cancelling currents when the carriers move in opposite directions. Take the two valence bands alone, at zero total current. Then F/G is their conductivity-weighted mean Seebeck coefficient, and (1) gives

(7) j₁ = σ₁σ₂(S₂ − S₁) G/(σ₁ + σ₂), j₂ = −j₁

Since S₂ is larger than S₁, holes in the lower valence band flow towards the cold end and holes in the upper one flow towards the hot end. The Peltier heats do not cancel. Their sum is

(8) T S₁ j₁ + T S₂ j₂ = −T σ₁σ₂(S₂ − S₁)² G/(σ₁ + σ₂)

This is heat flowing down the gradient without a net electric current. For the two valence bands alone it adds 0.128 W/(m K) to κ₁ + κ₂.

The opposite hole flows survive when the conduction band is restored. The total Seebeck coefficient is then S = 0.251 mV/K, which lies between S₁ and S₂. From jᵢ = σᵢ(S − Sᵢ)G, the currents j₁ and j₂ still have opposite signs.

MENDED DERIVATION

Take any number of parallel bands with positive σᵢ that obey (1) and (2).

Step 1. Add the electric currents:

(9) j = σ (F − S G), with σ = Σ σᵢ and S = Σ σᵢSᵢ / σ

Step 2. Set j = 0. Then F = S G, while the band currents are

(10) jᵢ = σᵢ (S − Sᵢ) G

They add to zero, but each one vanishes only if its band has Sᵢ = S or if G = 0.

Step 3. Insert (10) into (2) and add the heat currents:

(11) q = −[Σ κᵢ + T Σ σᵢSᵢ(Sᵢ − S)] G

Since Σ σᵢSᵢ = σS, the definition κₑ = −q/G at j = 0 gives

(12) κₑ = Σ κᵢ + T (Σ σᵢSᵢ² − σS²)

Step 4. Write the bracket as a sum over pairs. Multiplied by σ, it is

σ Σ σᵢSᵢ² − (Σ σᵢSᵢ)² = ½ ΣᵢΣⱼ σᵢσⱼ (Sᵢ² + Sⱼ² − 2SᵢSⱼ)

The terms with i = j vanish, and each remaining pair occurs twice. Hence

(13) κₑ = Σ κᵢ + (T/σ) Σ over pairs i<j of σᵢσⱼ(Sᵢ − Sⱼ)²

For one electron band and one hole band, the extra term is T σₙσₚ(Sₚ − Sₙ)²/(σₙ + σₚ), as in W2. No step used the sign of a charge. Each pair adds a square with a positive weight, so the extra term vanishes if and only if all the Sᵢ are equal.

The symptom is cured as well. When the upper valence band is cut into ever thinner slices, the sum of the κₛ tends to zero and the pair terms between slices add up to κ₁. The ordinary thermal conductivity of a single band in this model is thus itself a sum of pair terms between carriers of the same sign.

SIZE OF THE ERROR

For the model of Bi2Te3 at 450 K, the contributions to (13) are:

Sum of the band values κ₁ + κ₂ + κₙ: 0.444 W/(m K)
Upper valence band with conduction band: 0.380 W/(m K)
Lower valence band with conduction band: 0.175 W/(m K)
Upper valence band with lower valence band: 0.124 W/(m K)
Correct total: κₑ = 1.12 W/(m K)

The wrong attempt omits the fourth contribution. Its κₑ is too low by 0.124 W/(m K), or 11.0 % of the correct model value. Its Seebeck coefficient is unaffected, because W1 agrees with (9).

A check that never divides the carriers into bands uses u = (E − μ)/kT, with E the electron energy. Let g(u) be the sum of the three conductivities per unit u before thermal weighting: each band contributes its prefactor times x inside the band and zero outside. With the moments

(14) Mₘ = ∫ g(u) uᵐ / [4 cosh²(u/2)] du, for m = 0, 1, 2

the zero-current condition gives

(15) κₑ = (k/e)² T (M₂ − M₁²/M₀)

The result is 1.12 W/(m K), in agreement with (13) and not with W4.

The error passes on to any lattice thermal conductivity obtained by subtracting κₑ from a total. With W4 in place of (13), the lattice part of this model comes out too high by the same 0.124 W/(m K). The repair is to run the pair sum over all bands, including pairs of valence bands and pairs of conduction bands.